# Appendix: How the best pinning voltage of a shared pixel responds to a change

Four pinned photodiodes on silicon share one floating diffusion of 2 fF. They are read one at a time, and the diffusion is reset before each transfer. The pinning voltage is the same for all four diodes and is set so that the largest possible charge can be transferred completely.

**Question.** One parameter or condition of this pixel is changed. In which direction, and by how much, do the best pinning voltage and the largest completely transferred charge move? What charge remains usable if the pinning voltage stays at its old value? The changes are:

1. Two of the four diodes are removed, together with their gates and wiring.
2. The capacitance of each diode grows by 20 %.
3. The reset voltage drops by 0.25 V.
4. Two diodes are read together instead of one at a time.
5. The pinning voltage is known only to within ±0.1 V.

## Model and starting point

Potentials are counted from the grounded surface layer of the diode, and electrons move towards the more positive potential. $Q$ is the magnitude of the collected electron charge. The premises are as follows.

- An empty diode sits at the pinning voltage $V_{pin}$. With charge $Q$ it sits at $V_{pin}-Q/C_{pd}$, and it counts as full when this potential reaches zero. $C_{pd}$ is constant and independent of $V_{pin}$.
- With the transfer gate on and before charge arrives, the diffusion sits at $V_r$. After receiving $Q$ it sits at $V_r-Q/C_{fd}$, with constant $C_{fd}$.
- The channel under the gate forms no barrier and retains no charge. The transfer lasts until the charge is at rest, and the thermal energy of the electrons is neglected.
- The pinning voltage lies between zero and $V_r$.

Suppose that a charge $q>0$ stays behind in the diode. At rest the two potentials are then equal:

$$V_{pin}-\frac{q}{C_{pd}}=V_r-\frac{Q-q}{C_{fd}} .$$

Solving for the residue gives

$$q=\frac{C_{pd}}{C_{pd}+C_{fd}}\left[Q-C_{fd}(V_r-V_{pin})\right]. \tag{A1}$$

It is positive if $Q>C_{fd}(V_r-V_{pin})$; otherwise the diode empties. Together with the capacity of the diode itself, this limits the usable charge to

$$Q_{use}=\min\left[C_{pd}V_{pin},\;C_{fd}(V_r-V_{pin})\right]. \tag{A2}$$

The first term, the diode bound, rises with $V_{pin}$. The second, the diffusion bound, falls. Below their crossing the diode bound applies and is smaller than its value at the crossing; above it the same holds for the diffusion bound. The crossing is therefore the maximum:

$$V^*=\frac{C_{fd}V_r}{C_{pd}+C_{fd}},\qquad Q^*=\frac{C_{pd}C_{fd}V_r}{C_{pd}+C_{fd}} . \tag{A3}$$

Equivalently, $V_r=Q^*/C_{pd}+Q^*/C_{fd}$. The reset voltage is a budget, spent partly on the swing of the diode and partly on the swing of the diffusion.

The model system has an assumed diode capacitance $C_{pd}$ of 3 fF and an assumed reset voltage $V_r$ of 2.5 V. Equation (A3) then gives $V^*$ = 1 V and $Q^*$ = 3 fC, or 1.87 × 10⁴ electrons. All numerical results below belong to this model.

## Two tools for the reasoning

**Retuned pinning voltage.** Let $w=C_{pd}/(C_{pd}+C_{fd})$, here 0.600. Logarithmic derivatives of (A3) give the relative response to a small relative change:

| Raised by a small fraction | Relative response of $V^*$ | Relative response of $Q^*$ |
|---|---|---|
| $C_{fd}$ | $+w$ | $+w$ |
| $C_{pd}$ | $-w$ | $1-w$ |
| $V_r$ | $+1$ | $+1$ |

**Held pinning voltage.** At the old optimum the two bounds in (A2) are equal. A change that raises one bound and leaves the other alone gains nothing. A change that lowers one bound costs the full amount of that lowering.

## Change 1: two diodes removed

**Reasoning.** The idle diodes enter (A3) through $C_{fd}$, because the diffusion receives the charge of one diode per reset. Each diode connection is assumed to contribute 0.2 fF to $C_{fd}$, so removing two lowers it by 20 %. The same charge now swings the diffusion further. A larger share of the voltage budget goes there, and $V^*$ must fall. Since $Q^*=C_{pd}V^*$ with unchanged $C_{pd}$, the charge falls by the same fraction.

The first-order estimate of this fraction is $w$ times the relative loss of capacitance, or 12 %. The actual loss must be larger, because

$$\frac{\partial^2Q^*}{\partial C_{fd}^2}=-\frac{2C_{pd}^2V_r}{(C_{pd}+C_{fd})^3}<0 ,$$

so the curve lies below its tangent. With the pinning voltage held, the diffusion bound shrinks in proportion to $C_{fd}$, and the loss is the full 20 %.

**Calculation.** With $C_{fd}$ = 1.60 fF, (A3) gives $V^*$ = 0.870 V and $Q^*$ = 2.61 fC, a fall of 13.0 %. At the old pinning voltage the usable charge is 2.40 fC. A diode filled to its old capacity then leaves a residue of 0.391 fC, by (A1).

The voltage swing of the diffusion, $V_r-V^*$, moves the other way: it rises from 1.50 V to 1.63 V. The retuned pixel with fewer diodes transfers less charge but delivers a larger full-scale voltage step.

## Change 2: larger diode capacitance

**Reasoning.** A larger $C_{pd}$ stores the same charge with a smaller swing. This frees part of the voltage budget for the diffusion, so $V^*$ falls and $Q^*$ rises. To first order, $V^*$ falls by 12 % and $Q^*$ rises by 8 %. As functions of $C_{pd}$, $V^*$ is convex and $Q^*$ is concave, so both actual changes are smaller than these estimates.

With the pinning voltage held, the diode bound rises but the diffusion bound does not. The usable charge stays where it was.

**Calculation.** With $C_{pd}$ = 3.60 fF, $V^*$ = 0.893 V, a fall of 10.7 %, and $Q^*$ = 3.21 fC, a rise of 7.14 %. Without retuning, the usable charge remains 3 fC. A completely filled diode would now exceed the diffusion bound and leave 0.386 fC behind. The added capacitance yields usable charge after the pinning voltage has been lowered.

## Change 3: lower reset voltage

**Reasoning.** Both quantities in (A3) are proportional to $V_r$, so both fall by the relative drop of the reset voltage, 10 %. With the pinning voltage held, the diffusion has to absorb the whole drop $\Delta V$ and loses the charge $C_{fd}\Delta V$. Retuning divides the drop between diode and diffusion and reduces the loss to

$$\frac{C_{pd}C_{fd}}{C_{pd}+C_{fd}}\,\Delta V=w\,C_{fd}\,\Delta V .$$

The retuned loss is thus the fraction $w$ of the held loss.

**Calculation.** At a reset voltage of 2.25 V, $V^*$ = 0.900 V and $Q^*$ = 2.70 fC. The loss is 0.300 fC. At the old pinning voltage the usable charge is 2.50 fC and the loss 0.500 fC. The ratio of the two losses is 0.600, equal to $w$.

## Change 4: two diodes read together

**Reasoning.** The diffusion is reset once, then both transfer gates are switched on. The two diodes are taken to hold equal charges. They act as one diode of capacitance $2C_{pd}$ at the same pinning voltage, so (A3) applies with $C_{pd}$ replaced by $2C_{pd}$:

$$V^*_2=\frac{C_{fd}V_r}{2C_{pd}+C_{fd}},\qquad \frac{Q^*_{sum}}{Q^*}=\frac{2(C_{pd}+C_{fd})}{2C_{pd}+C_{fd}}=1+\frac{C_{fd}}{2C_{pd}+C_{fd}} .$$

The last ratio lies between 1 and 2. The summed charge grows but does not double, so the charge per diode falls. The best pinning voltage falls by the same fraction as the charge per diode.

With the pinning voltage held, the diffusion bound is unchanged and now applies to the sum. The summed charge stays at its old value, and each diode may contribute half of it.

**Calculation.** The best pinning voltage becomes 0.625 V. The summed charge is 3.75 fC, a rise of 25 %, while the charge per diode is 1.88 fC, a fall of 37.5 %. Without retuning, the sum is 3 fC and each diode contributes 1.50 fC.

## Change 5: uncertain pinning voltage

**Reasoning.** Let the true pinning voltage lie anywhere within $\pm\delta$ of a target $V_t$. The guaranteed charge is the smallest value of (A2) in this interval. The diode bound is smallest at the lower end and the diffusion bound at the upper end, hence

$$Q_g=\min\left[C_{pd}(V_t-\delta),\;C_{fd}(V_r-V_t-\delta)\right].$$

An error downwards costs $C_{pd}\delta$ and an error upwards costs $C_{fd}\delta$. Here $C_{pd}>C_{fd}$, so the downward error is the more expensive one, and the target should move up. Equating the two terms gives

$$V_t^*=V^*+\frac{C_{pd}-C_{fd}}{C_{pd}+C_{fd}}\,\delta,\qquad Q_g^*=\frac{C_{pd}C_{fd}}{C_{pd}+C_{fd}}\,(V_r-2\delta). \tag{A4}$$

The uncertainty acts on the guaranteed charge like a reset voltage reduced by $2\delta$.

**Calculation.** The best target is 1.02 V, which is 20 mV above the old one. It guarantees 2.76 fC, a fall of 8 %. If the target stays at its old value, the guarantee is 2.70 fC, a fall of 10 %.

## Summary of the responses

The charge listed is the charge received by the diffusion: the sum of two diodes for change 4, the guaranteed value for change 5.

| Case | Best $V_{pin}$ (V) | Charge, retuned (fC) | Charge, old $V_{pin}$ (fC) |
|---|---|---|---|
| Starting point | 1 | 3 | 3 |
| 1. Two diodes removed | 0.870 | 2.61 | 2.40 |
| 2. Larger $C_{pd}$ | 0.893 | 3.21 | 3 |
| 3. Lower $V_r$ | 0.900 | 2.70 | 2.50 |
| 4. Two diodes together | 0.625 | 3.75 | 3 |
| 5. Uncertain $V_{pin}$ | 1.02 | 2.76 | 2.70 |

In all five changes retuning recovers or adds charge. The best pinning voltage moves down in changes 1 to 4 and up in change 5.